# Spreading resistance of an equipotential circular aperture on a drift region

## Definitions and conventions

A drift region fills the half-space $z>0$. Its resistivity $\rho$ is uniform, isotropic and independent of the field. Current enters through the disc $r<a$ in the plane $z=0$, where $r$ is the distance from the $z$ axis. The disc is held at potential $V_0$, and the rest of the plane is insulating. The flow is steady, and the potential $\phi$ vanishes at infinity, where the current is collected.

The current density is $\mathbf J=-\nabla\phi/\rho$, and $I$ is the total current entering through the disc, positive towards $+z$. The spreading resistance is $R=V_0/I$. It excludes the resistance of the contact and of the leads. The statement to be derived is

$$R=\frac{\rho}{4a}.$$

It has the same form in atomic and SI units, because Ohm's law contains no factor that depends on the choice.

## The boundary-value problem

Steady flow means $\nabla\cdot\mathbf J=0$. With uniform $\rho$ this gives

$$\nabla^2\phi=0\quad(z>0),$$

with

$$\phi=V_0\ (z=0,\ r<a),\qquad \partial_z\phi=0\ (z=0,\ r>a).$$

One more condition is needed at the rim, where the type of boundary condition changes: the dissipated power $\int|\nabla\phi|^2dV/\rho$ must be finite.

These conditions fix $\phi$. Let $w$ be the difference of two solutions. It is harmonic, so $\nabla\cdot(w\nabla w)=|\nabla w|^2$. Integrate this over a large half-ball from which a thin half-tube of radius $\epsilon$ around the rim has been removed. The flat surface contributes nothing, since $w=0$ on the disc and $\partial_zw=0$ outside it.

On the large hemisphere, of radius $d$, reflect $w$ evenly in the plane. The result is harmonic outside a ball containing the disc and vanishes at infinity, so $w$ falls at least as $1/d$ and its gradient as $1/d^2$. The surface term is then at most of order $d^2\cdot d^{-3}$ and vanishes.

On the half-tube, each cross-section is a semicircle that starts on the disc, where $w=0$. Hence $|w|\le\int|\nabla w|\,\epsilon\,d\alpha$ along it, and by the Cauchy–Schwarz inequality

$$\left|\int w\,\partial_nw\,\epsilon\,d\alpha\right|\le\left(\int|\nabla w|\,\epsilon\,d\alpha\right)^2\le\pi\epsilon\,g(\epsilon),\quad g(\epsilon)=\epsilon\int|\nabla w|^2d\alpha .$$

After integration along the rim, finite power requires $\int g\,d\epsilon$ to converge at $\epsilon=0$. Then $\epsilon g$ cannot stay above a positive constant, and the tube term vanishes along some sequence $\epsilon\to0$. So $\int|\nabla w|^2dV=0$, $w$ is constant, and its value on the disc makes it zero. Any function that meets all the conditions is therefore the solution.

## A harmonic function with the right singular circle

The inverse distance $1/\sqrt{r^2+z^2}$ is harmonic away from its source. Shift $z$ by an imaginary length: put $\zeta=z+i\tau$, $S=r^2+\zeta^2$ and $f=S^{-1/2}$. Then

$$\partial_r^2f=-S^{-3/2}+3r^2S^{-5/2},\qquad \frac1r\partial_rf=-S^{-3/2},$$

$$\partial_z^2f=-S^{-3/2}+3\zeta^2S^{-5/2}.$$

The sum is $-3S^{-3/2}+3(r^2+\zeta^2)S^{-5/2}=0$, so $f$ is still harmonic. Its singularity now lies on the circle $z=0$, $r=|\tau|$, and a superposition over $|\tau|<a$ covers the disc.

The square root is the principal one. Since

$$S=r^2+z^2-\tau^2+2iz\tau,$$

for $z>0$ the imaginary part vanishes only at $\tau=0$, where $S$ is positive. The branch cut on the negative real axis is never met, and $f$ is smooth. Now take

$$\phi(r,z)=\frac{V_0}{\pi}\int_{-a}^{a}\frac{d\tau}{\sqrt{r^2+(z+i\tau)^2}}.$$

It is harmonic for $z>0$, and it is real because $\tau$ and $-\tau$ give complex conjugates. The integral is elementary: for $r>0$,

$$\frac{d}{d\tau}\,\mathrm{arsinh}\frac{z+i\tau}{r}=\frac{i}{\sqrt{r^2+(z+i\tau)^2}}.$$

Dividing by $i$ and taking the difference of the conjugate end values, which is $2i$ times an imaginary part, gives

$$\phi=\frac{2V_0}{\pi}\,\mathrm{Im}\,\mathrm{arsinh}\frac{z+ia}{r}.$$

## The potential on the surface

Let $z\to0^+$ at fixed $r>0$. For $|\tau|<r$ the integrand tends to $1/\sqrt{r^2-\tau^2}$. For $|\tau|>r$, $S$ approaches the negative number $-(\tau^2-r^2)$ from the side given by the sign of $\tau$, so

$$\sqrt S\to i\,\mathrm{sgn}(\tau)\sqrt{\tau^2-r^2}.$$

This part of the integrand is odd in $\tau$ and cancels. The limit may be taken under the integral: from $S=(\zeta-ir)(\zeta+ir)$ follows $|S|\ge|\tau^2-r^2|$, so the integrand is bounded by the integrable function $|\tau^2-r^2|^{-1/2}$.

For $r<a$ the surviving range is $|\tau|<r$, and

$$\phi=\frac{V_0}{\pi}\int_{-r}^{r}\frac{d\tau}{\sqrt{r^2-\tau^2}}=\frac{V_0}{\pi}\,\pi=V_0.$$

For $r>a$ the whole range survives, and

$$\phi=\frac{2V_0}{\pi}\arcsin\frac ar .$$

On the axis the integral is $\int_{-a}^{a}d\tau/(z+i\tau)=2\arctan(a/z)$, so

$$\phi(0,z)=\frac{2V_0}{\pi}\arctan\frac az,$$

which also tends to $V_0$ as $z\to0^+$.

## The current density and the resistance

The integrand depends on $z$ and $\tau$ through $z+i\tau$, so $\partial_zf=-i\,\partial_\tau f$. The normal derivative is then an integral of a derivative:

$$\partial_z\phi=-\frac{iV_0}{\pi}\bigl[f\bigr]_{\tau=-a}^{\tau=a}=-\frac{iV_0}{\pi}\,2i\,\mathrm{Im}f\big|_{\tau=a}=\frac{2V_0}{\pi}\,\mathrm{Im}\frac{1}{\sqrt{r^2+(z+ia)^2}}.$$

At the surface with $r>a$ the root is real, so $\partial_z\phi=0$ as required. With $r<a$ the root is $i\sqrt{a^2-r^2}$, and $1/i=-i$ gives

$$\partial_z\phi=-\frac{2V_0}{\pi\sqrt{a^2-r^2}},\qquad J_z=\frac{2V_0}{\pi\rho\sqrt{a^2-r^2}}.$$

The density diverges at the rim, so the power must be checked. Both components of $\nabla\phi$ are bounded factors times $|r^2+(z+ia)^2|^{-1/2}$ there. At distance $s$ from the rim this modulus is close to $2as$. The squared gradient grows as $1/s$, the volume element supplies a factor $s\,ds$, and the integral converges. At infinity $\phi$ vanishes as $1/d$. All conditions are met.

The current follows by integration over the disc:

$$I=\int_0^aJ_z\,2\pi r\,dr=\frac{4V_0}{\rho}\int_0^a\frac{r\,dr}{\sqrt{a^2-r^2}}=\frac{4V_0}{\rho}\Bigl[-\sqrt{a^2-r^2}\Bigr]_0^a=\frac{4aV_0}{\rho}.$$

Therefore

$$\boxed{R=\frac{V_0}{I}=\frac{\rho}{4a}}$$

The far field gives the same current. At distance $d\gg a$ the integrand tends to $1/d$, so $\phi\to2aV_0/(\pi d)$. The radial current density is $2aV_0/(\pi\rho d^2)$, and multiplication by the hemisphere area $2\pi d^2$ returns $4aV_0/\rho$.

A numerical solution that assumes neither the profile nor the resistance confirms the result. The disc was divided into rings of unknown current density, and their summed potential was required to be constant. With 120 rings this gives $R=0.250004\,\rho/a$.

## Where the voltage drops and where the current enters

The resistance scales as $1/a$, not as the inverse area, because the current widens over a depth that itself scales with $a$. On the axis $\phi=V_0/2$ where $\arctan(a/z)=\pi/4$, that is, at $z=a$. Ninety per cent of the voltage has dropped where $\arctan(a/z)=\pi/20$, at $z=6.3a$. The region that sets $R$ is thus several radii deep, and $\rho$ must be uniform over that depth.

The share of current entering outside radius $r$ is

$$\frac{1}{I}\int_r^aJ_z\,2\pi r'\,dr'=\sqrt{1-\frac{r^2}{a^2}}.$$

Half the current enters outside $r=0.866a$, which is the outer quarter of the area.

## Uniform injection instead of an equipotential

If the contact imposes a uniform density $j$, the disc is not an equipotential, and a resistance must be defined through the power, $R_u=P/I^2$. This equals the mean disc potential divided by $I$.

A current $\delta I$ injected at a surface point spreads over hemispheres and produces $\rho\,\delta I/(2\pi s)$ at distance $s$. Consider the rim of a uniform disc of radius $r$. In polar coordinates centred on a rim point, the chord at angle $\alpha$ to the diameter has length $2r\cos\alpha$, so

$$\phi_{\rm rim}=\frac{\rho j}{2\pi}\int_{-\pi/2}^{\pi/2}2r\cos\alpha\,d\alpha=\frac{2\rho jr}{\pi}.$$

The power is a double integral over pairs of surface elements. Counting each pair once, when its outer member is added at the rim, and doubling gives

$$P=2\int_0^a\phi_{\rm rim}(r)\,j\,2\pi r\,dr=8\rho j^2\int_0^ar^2dr=\frac{8\rho j^2a^3}{3}.$$

With $I=\pi a^2j$,

$$R_u=\frac{8\rho}{3\pi^2a}=0.270\,\frac{\rho}{a},$$

which is 8 % above $\rho/(4a)$. The sign of the difference is general. Write any injected density as the equipotential one plus $\delta j$, with $\int\delta j\,dA=0$. The cross term in the power is $2V_0\int\delta j\,dA=0$, and what remains is the non-negative power of $\delta j$ alone. At fixed total current the equipotential profile dissipates least.

## Finite thickness

Let the layer end at $z=h$ on a grounded plane, with $h\gg a$. For a point source on the surface, the insulating top requires a potential even in $z$, and the grounded base one that is odd about $z=h$. Images at $z=2nh$ with signs $(-1)^n$, $n=\pm1,\pm2,\dots$, do both. At leading order in $a/h$ they add the same potential everywhere on the disc:

$$\delta\phi=\frac{\rho I}{2\pi}\,2\sum_{n=1}^{\infty}\frac{(-1)^n}{2nh}=-\frac{\rho I\ln2}{2\pi h}.$$

A constant shift leaves the disc an equipotential with the same current profile, so

$$R\simeq\frac{\rho}{4a}-\frac{\rho\ln2}{2\pi h}.$$

The next term is of order $\rho a^2/h^3$, from the variation of the image potentials across the disc. For $h=7a$ the formula gives $0.2342\,\rho/a$. A finite-volume solution of the conduction equation gives $0.2345\,\rho/a$, after a mesh refinement that moved it by 0.12 %, so its last digit is not converged. Averaging the image potentials over the current profile gives the next term, $+\zeta(3)\rho a^2/(16\pi h^3)$ with $\zeta(3)=1.202$, which brings the formula to $0.2343\,\rho/a$. The base lowers $R$ because it collects the current before it has spread to infinity.

## Different lateral and vertical resistivities

With resistivity $\rho_r$ in the plane and $\rho_z$ along $z$, current conservation reads

$$\frac1{\rho_r}\nabla_\perp^2\phi+\frac1{\rho_z}\partial_z^2\phi=0.$$

Set $z'=z\sqrt{\rho_z/\rho_r}$. Then $\partial_z^2=(\rho_z/\rho_r)\partial_{z'}^2$, and the equation becomes Laplace's equation in $(r,z')$. The disc is unchanged, and

$$J_z=-\frac1{\rho_z}\sqrt{\frac{\rho_z}{\rho_r}}\,\partial_{z'}\phi=-\frac{1}{\sqrt{\rho_r\rho_z}}\,\partial_{z'}\phi .$$

The isotropic result applies with $\rho$ replaced by $\sqrt{\rho_r\rho_z}$:

$$R=\frac{\sqrt{\rho_r\rho_z}}{4a}.$$

In a layer, $h$ also becomes $h\sqrt{\rho_z/\rho_r}$, so the thickness correction is $-\rho_r\ln2/(2\pi h)$. For $\rho_z=2\rho_r$ and $h=7a$ this predicts $0.3378\,\rho_r/a$; the finite-volume solution gives $0.3381\,\rho_r/a$, with a mesh error of about 0.1 %.

## Neighbouring apertures

A second aperture at centre distance $p\gg a$, carrying the same current into the same half-space, adds $\rho I/(2\pi p)$ to the potential of the first. At leading order the resistance of each, $V_0/I$, becomes

$$R\left(1+\frac{2a}{\pi p}\right).$$

The slow $1/p$ decay means that many apertures cannot be treated as independent resistors $\rho/(4a)$ in parallel unless the summed contributions remain small. This applies to a half-space. In a layer with a grounded base, the images screen the coupling, which becomes small once $p$ is several times $h$.

## Worked example: an aperture on a GaN drift layer

Consider an $n^+$ plug that meets a lightly doped vertical GaN drift layer through a round opening in a dielectric mask. Rough typical values are electron density $n=10^{16}\ \mathrm{cm^{-3}}$ and mobility $\mu=1000\ \mathrm{cm^2/Vs}$ at 300 K. Take $a=2\ \mu\mathrm m$, $h=14\ \mu\mathrm m$ and a drop of 0.10 V. With $q$ the elementary charge,

$$\rho=\frac1{qn\mu}=0.624\ \Omega\,\mathrm{cm},\qquad R=\frac{0.624\ \Omega\,\mathrm{cm}}{4\times2.00\times10^{-4}\ \mathrm{cm}}=780\ \Omega,$$

and $I=0.10\ \mathrm V/780\ \Omega=0.128\ \mathrm{mA}$. The finite layer has $731\ \Omega$ by the image formula, 6 % less; the finite-volume value lies 0.1 % higher because of its mesh error. A straight column of the aperture's area through the whole layer would have $\rho h/(\pi a^2)=6950\ \Omega$, so a design that ignored spreading would overestimate the resistance of an isolated aperture by a factor of 9.5. In a square array of pitch $h$ the neighbours add about 30 % to each aperture's resistance, and the factor falls to about 7.

**Surface depletion.** The mask may deplete the semiconductor beneath it. For an assumed band bending $U=1.0$ eV and relative permittivity 9, the depth is $W=\sqrt{2\varepsilon U/(q^2n)}=315$ nm, where $\varepsilon$ is the permittivity. Treating the region $r>a$, $z<W$ as insulating, the finite-volume solution gives $917\ \Omega$. The increase over the undepleted layer is 24 % of the half-space value. A column of height $W$ accounts for

$$\frac{\rho W/(\pi a^2)}{\rho/(4a)}=\frac{4W}{\pi a}=20\,\%.$$

This would be nearly the full increase if the lower end of the column were an equipotential; the excess arises mainly because it is not. Lateral depletion into the column is left out.

**Comparison with real devices.** The inputs are in the usual range for such layers, but real devices break several assumptions. At 425 K, with $n$ held fixed and a rough mobility law $T^{-1.5}$, the half-space value rises by a factor 1.69 to about $1320\ \Omega$. This is the largest change among those estimated here; for an isolated aperture, surface depletion comes next. A vertical resistivity 10 % above a fixed lateral one adds 5 %. An assumed specific contact resistance of $10^{-6}\ \Omega\,\mathrm{cm^2}$, which stands in for tunnelling at the contact, would add 1 % if the current were uniform over the aperture; crowding at the rim raises this to about 2 %. If the donor density were $10^{16}\ \mathrm{cm^{-3}}$, incomplete ionization would lower $n$ by about 2 % for an assumed donor energy of 20 meV.

**Fields and microscopic lengths.** The rim singularity cannot be trusted below the Debye length, 36 nm. One Debye length inside the rim the model field is 1.7 kV/cm, and $\mu$ times this field is 8 % of a rough saturation speed of $2\times10^7$ cm/s. Constant mobility is therefore reasonable at 0.10 V, but the field grows in proportion to the voltage. The mean free path is 1.5 % of $a$, which supports a diffusive description up to a ballistic correction of a few per cent of $R$, and $n$ is 0.45 % of the effective density of states, so degeneracy is weak. Replacing $\rho$ by the inverse thermal conductivity in $\rho/(4a)$ gives a self-heating estimate of 0.008 K. For the Joule heat this is an upper estimate, because it treats all the heat as entering at the disc, whereas it is released throughout the volume; in a half-space the exact rise at the disc is half as large. Peltier heat at the $n^+/n$ junction is left out. Its coefficient, roughly 0.17 V, exceeds the applied drop, so for one current direction the rise reaches about 0.02 K, which is still negligible.

**The blocking state.** A low on-resistance does not establish that the device can block. With donor density equal to $n$, a planar layer that is only just fully depleted has peak field $qnh/\varepsilon=2.8$ MV/cm, close to a rough breakdown field of 3 MV/cm, which lies at the high end of estimates for this doping. With a relative permittivity near 10.4, more appropriate for a field along the $c$ axis, the peak field is 2.4 MV/cm. The breakdown field depends on doping and thickness, and its uncertainty exceeds this small difference, so the layer may break down before it is fully depleted. Field crowding at an aperture or termination lowers the blocking voltage further and needs a separate electrostatic calculation.

For a first estimate, $\rho/(4a)$ is suitable when $W\ll a\ll h$, the apertures are well separated, the contact resistance is negligible, the field is low enough for constant mobility, and $\rho$ is taken at the operating temperature. Here $W/a$ is about 0.16, and depletion already matters more than the finite thickness. The numerical output below gives the remaining digits.

## Calculated quantities

```
Integral-equation R, 60 rings: 0.250017 rho/a
Integral-equation R, 120 rings: 0.250004 rho/a
Largest profile error for r<0.866a: 0.008 %
Largest potential error: 4.2e-15 V0
Hemisphere current: 4.000000 a V0/rho
Current share outside r=0.8660a: 0.5000
Uniform-injection R: 0.27019 rho/a
Axial potential at depth a: 0.5000 V0
Axial depth for 90% drop: 6.314 a
Layer R, coarse mesh: 0.234754 rho/a
Layer R, fine mesh: 0.234469 rho/a
Layer mesh shift: -0.122 %
Layer R, image formula: 0.234240 rho/a
Layer R, rho_z/rho_r=2, numerical: 0.338087 rho_r/a
Layer R, rho_z/rho_r=2, formula: 0.337794 rho_r/a
Input electron density: 1.00e+16 cm^-3
Input mobility: 1000 cm2/Vs
Input aperture radius: 2.00 um
Input drift thickness: 14.0 um
Input voltage drop: 0.10 V
Input temperature: 300 K
Drift resistivity: 0.6242 ohm cm
Half-space spreading resistance: 780.2 ohm
Half-space current: 0.1282 mA
Layer resistance, numerical: 731.7 ohm
Thickness change from half-space: -6.21 %
Straight-column resistance: 6954 ohm
Input surface band bending: 1.0 eV
Surface depletion depth: 315 nm
Depletion rise / half-space R: 23.8 %
Depleted-layer resistance: 917 ohm
Depleted mesh shift: -0.10 %
Input vertical/lateral resistivity: 1.10
Anisotropy rise: 4.9 %
Input contact resistivity: 1.0e-06 ohm cm2
Contact/R: 1.02 %
Input mass: 0.20 electron masses
Input donor energy: 0.020 eV
Ionized share if donor density=n: 98.1 %
Density / conduction-band Nc: 0.45 %
Debye length: 35.9 nm
Mean free path / radius: 1.48 %
Mean aperture field: 0.000637 MV/cm
Field one Debye length inside edge: 0.001689 MV/cm
Input saturation speed: 2.0e+07 cm/s
Edge speed/saturation: 8.4 %
Input thermal conductivity: 2.0 W/cmK
Self-heating estimate: 0.0080 K
Input relative permittivity: 9.0
Planar fully depleted peak field: 2.81 MV/cm
Input breakdown field: 3.0 MV/cm
Input operating temperature: 425 K
Input mobility-law exponent: 1.5
Hot resistance factor: 1.69
Hot half-space resistance: 1316 ohm
```
